# Microkinetic Settings: Thermodynamic Consistency and Damped Newton in Logarithmic Coverages

## Two adsorption channels

Let gas A adsorb on a vacant site $*$ through two parallel channels, both giving A\*. With coverages $\theta_*$ and $\theta_A$, channel $i$ has the net rate

$$r_i=a_i\theta_*-b_i\theta_A,\qquad a_i=k_i^+p,\quad b_i=k_i^- .$$

At steady state $r_1+r_2=0$, so

$$\frac{\theta_A}{\theta_*}=\frac{a_1+a_2}{b_1+b_2}.$$

Inserting this ratio in the first rate gives

$$\frac{r_1}{\theta_*}=a_1-b_1\frac{a_1+a_2}{b_1+b_2}
=\frac{a_1b_2-a_2b_1}{b_1+b_2}.$$

Unless $a_1/b_1=a_2/b_2$, molecules adsorb through one channel and desorb through the other forever. The gas is uniform in temperature and composition, so nothing can drive this circulation. The two equilibrium constants must be equal: two forward constants may be chosen freely, but not two reverse constants as well.

The same case introduces the solver's variable, although its plain balance is linear in $\theta_A$ too and would also be solved in one step. With $u=\ln(\theta_A/\theta_*)$, the logarithm of production over consumption of A\* is

$$R(u)=\ln(a_1+a_2)-\ln(b_1+b_2)-u .$$

It is linear in $u$, so one Newton step solves $R=0$ from any start, however far apart the constants are.

When computed energies and barriers are turned into a microkinetic model, these two points become two settings: how the reverse constants are obtained, and how the steady state is solved. The analysis below says what to choose for each.

## From energies to rates

The model is mean field: one kind of site, one site per adsorbate, no lateral interactions, and fixed temperature and gas pressures. Pressures $p$ are relative to 1 bar, and energies are per event. Every elementary step is reversible. Let $S_{ki}$ be the number of molecules of species $k$ made by step $i$ minus the number used. The activity $a_k$ is the pressure for a gas and the coverage for a surface species, including the vacant site, and

$$\mu_k=g_k+k_BT\ln a_k .$$

The standard free energy of step $i$ and its activity quotient are

$$\Delta G_i=\sum_kS_{ki}g_k,\qquad Q_i=\prod_ka_k^{S_{ki}} .$$

The affinity is the free energy released per event:

$$A_i=-\sum_kS_{ki}\mu_k=-\Delta G_i-k_BT\ln Q_i .$$

For mass-action rates, dividing the forward by the reverse rate leaves $k_i^+/k_i^-$ times reactant activities over product activities, which is $1/Q_i$. With $k_i^+/k_i^-=K_i=e^{-\Delta G_i/k_BT}$,

$$\frac{r_i^+}{r_i^-}=\frac{K_i}{Q_i}=e^{A_i/k_BT}.$$

Writing the net rate as $r_i=r_i^+(1-r_i^-/r_i^+)$ gives De Donder's relation,

$$r_i=r_i^+\left(1-e^{-A_i/k_BT}\right).$$

The bracket has the sign of $A_i$, so $r_iA_i\ge0$: no step runs uphill in free energy. For $|A_i|\ll k_BT$ the step is nearly equilibrated and $r_i\approx r_i^+A_i/k_BT$. For $|A_i|\gg k_BT$ it is practically one-way, forward if $A_i>0$ and backward if $A_i<0$.

With free-energy barriers and a transmission factor of one,

$$k_i^\pm=\frac{k_BT}{h}e^{-E_i^\pm/k_BT},\qquad E_i^-=E_i^+-\Delta G_i .$$

The second equation is what the consistency setting should enforce. It helps only if the $\Delta G_i$ agree among themselves.

## The cycle conditions

Let $\sigma$ be a combination of steps that leaves the surface unchanged, $\sum_iS_{ki}\sigma_i=0$ for every surface species. If all $\Delta G_i$ derive from species free energies, the surface terms cancel:

$$\sum_i\sigma_i\Delta G_i=\sum_{k\,\in\,\text{gas}}g_k\sum_iS_{ki}\sigma_i\equiv\Delta G_{\rm gas}(\sigma).$$

Exponentiating $-1/k_BT$ times this equation gives the Wegscheider condition

$$\prod_iK_i^{\sigma_i}=e^{-\Delta G_{\rm gas}(\sigma)/k_BT}.$$

For a closed cycle the gas is unchanged too, and the right side is 1.

The conditions are also sufficient. Subtract the known gas part, $y_i=\Delta G_i-\sum_{\rm gas}S_{ki}g_k$. The conditions say that $y$ is orthogonal to the null space of the surface matrix $S_s$. Every vector $S_s^Tg$ has this property. Such vectors form a space of dimension $\operatorname{rank}S_s$, which is also the number of steps minus the null-space dimension, the dimension of all vectors orthogonal to the null space. The two spaces therefore coincide, and $y=S_s^Tg$ for some surface free energies $g$. Each step conserves sites, so a common shift of all surface $g_k$ changes nothing, and $g_*=0$ may be chosen.

If every $\Delta G_i$ is formed from one list of species free energies, the closed cycles hold automatically. The overall condition can still fail if the gas energies in that list differ from the gas data one trusts. Misfits also arise when step energies come from different cells, methods or fits.

## Repairing inconsistent data

Let $x^0$ hold the raw $\Delta G_i^0$, with uncertainties $s_i$ taken as independent, and let $W=\mathrm{diag}(s_i^2)$. The rows of $C$ are independent combinations $\sigma$ that span the null space of $S_s$, so that $Cx=b$ contains every condition, and $b$ holds their gas free energies. The smallest weighted change that restores consistency minimizes

$$\tfrac12(x-x^0)^TW^{-1}(x-x^0)+\lambda^T(Cx-b).$$

Setting the derivative with respect to $x$ to zero gives $x=x^0-WC^T\lambda$. The constraint $Cx=b$ then requires $CWC^T\lambda=Cx^0-b$, so

$$x=x^0-WC^T(CWC^T)^{-1}(Cx^0-b).$$

The inverse exists: $v^TCWC^Tv=|W^{1/2}C^Tv|^2$ is positive for $v\ne0$ when the rows of $C$ are independent. The derivation holds for any positive definite $W$, so correlated errors can enter through a full covariance matrix. Since consistent data are those derived from species energies, a weighted fit of adsorbate free energies minimizes the same function over the same set and gives the same $x$.

Before accepting a repair, compare each misfit with its expected size. For a row $\sigma$ the standard deviation is $(\sum_i\sigma_i^2s_i^2)^{1/2}$. A misfit several times larger points to a wrong energy or a wrongly written step, which the repair would spread over its neighbours.

Thermodynamics fixes the ratio $k_i^+/k_i^-$, not its two parts. Here $E_i^+$ is kept and $E_i^-$ takes the whole correction, which is reasonable when the forward barrier is the better known. A negative $E_i^-$ means that barrier and reaction energy are incompatible.

## What consistency guarantees

At steady state the net production of each surface species vanishes. Summing the dissipation over steps and exchanging the sums,

$$\sum_ir_iA_i=-\sum_k\mu_k\sum_iS_{ki}r_i=-\sum_{k\,\in\,\text{gas}}\mu_kv_k,$$

where $v_k$ is the net production of gas $k$. If there is one overall reaction, with coefficients $\nu_k$ and rate $J$, then $v_k=\nu_kJ$ and the sum is $JA_{\rm ov}$, with $A_{\rm ov}=-\sum_k\nu_k\mu_k$.

If the gas is at equilibrium, $A_{\rm ov}=0$. The terms $r_iA_i$ are nonnegative and sum to zero, so each is zero. For positive coverages $r_i^+>0$, and De Donder's relation then gives $A_i=0$ for every step. This provides a check on any model: set the gas to equilibrium, solve, and inspect $k_BT\ln(r_i^+/r_i^-)$ for each step. Overall turnover is not enough, because in the two-channel case the net adsorption vanishes while the circulation persists.

## The steady-state equations

For adsorbates $j$, define

$$u_j=\ln\frac{\theta_j}{\theta_*},\qquad
\theta_*=\frac1{1+\sum_je^{u_j}},\qquad \theta_j=e^{u_j}\theta_* .$$

Any real $u$ gives positive coverages that sum to one. Since $\ln\theta_*=-\ln(1+\sum_je^{u_j})$, its derivative with respect to $u_j$ is $-\theta_j$. With $\ln\theta_k=u_k+\ln\theta_*$ for an adsorbate,

$$\frac{\partial\ln\theta_k}{\partial u_j}=\delta_{kj}-\theta_j,$$

which also holds for $k=*$, where $\delta_{*j}=0$.

Treat each forward and each reverse step as a separate directed step $d$ with rate $r_d$. Let $P_k$ and $C_k$ be the gross production and consumption of adsorbate $k$, and solve

$$R_k=\ln P_k-\ln C_k=0 .$$

The vacant site needs no equation: steps conserve sites, so its balance is minus the sum of the others.

If $n_{md}$ is the order of directed step $d$ in surface species $m$, then $\partial r_d/\partial\ln\theta_m=n_{md}r_d$. Dividing the derivative of $P_k$ by $P_k$ gives

$$\frac{\partial\ln P_k}{\partial\ln\theta_m}=\sum_dw_{kd}^Pn_{md},$$

where $w_{kd}^P$ is the fraction of $P_k$ supplied by step $d$. The same form holds for $C_k$. The chain rule yields

$$J_{kj}=\sum_m\left[\sum_d(w^P_{kd}-w^C_{kd})n_{md}\right](\delta_{mj}-\theta_j).$$

The square bracket is a difference of two averaged reaction orders. Each set of fractions $w$ is nonnegative and sums to one, so the bracket cannot exceed the largest order in magnitude, however many decades the rate constants span; it can, however, be small. The sums are evaluated as $\ln\sum_de^{x_d}=M+\ln\sum_de^{x_d-M}$ with $M=\max_dx_d$, so no exponential overflows.

For competitive molecular adsorption without surface reaction, $P_k=a_k\theta_*$ and $C_k=b_k\theta_k$, so $R_k=\ln(a_k/b_k)-u_k$. A full Newton step is again exact.

## Damping and the step limit

The Newton direction solves $Jd=-R$. To first order in the step fraction $\lambda$,

$$R(u+\lambda d)=R+\lambda Jd+O(\lambda^2)=(1-\lambda)R+O(\lambda^2).$$

So if $J$ is nonsingular and $R\neq0$, a small enough $\lambda$ satisfies

$$|R(u+\lambda d)|\le(1-c\lambda)|R|,\qquad 0<c<1 .$$

One starts with $\lambda=1$, or less if a component of $\lambda d$ would exceed a cap, and halves $\lambda$ until the inequality holds. The calculation below uses $c=10^{-4}$ and a cap of 6, which lets a ratio $\theta_j/\theta_*$ change by at most $e^6\approx400$ per step. Near a solution with nonsingular $J$, full steps are accepted and convergence is quadratic.

Damping does not guarantee a solution. If the iteration approaches a singular $J$, $\lambda$ can shrink without $R$ vanishing. A different start is then needed. The solution at a nearby pressure is a good one, because a root with nonsingular $J$ moves smoothly with the pressure. Nor does convergence show that the state is unique or stable: several starts probe the first, and time integration the second.

## When logarithms are not enough

Consider two adsorbates A\* and B\*, each exchanging with vacant sites at unit rate constants and interconverting with constant $f$ in both directions. After division by $\theta_*$,

$$R_A=\ln(1+fe^{u_B})-\ln(1+f)-u_A,$$

and $R_B$ follows by exchanging A and B. At the solution $u_A=u_B=0$, with $s=f/(1+f)$,

$$J=\begin{pmatrix}-1&s\\s&-1\end{pmatrix}.$$

Its eigenvalues are $-(1-s)=-1/(1+f)$ for the vector $(1,1)$ and $-(1+s)=-(1+2f)/(1+f)$ for $(1,-1)$. For a symmetric matrix the condition number is the ratio of their magnitudes, $1+2f$. A residual error $\varepsilon(1,1)$ becomes an error $(1+f)\varepsilon$ in both $u$. Fast interconversion fixes the ratio of the two coverages, while their sum depends on slow exchange that is nearly lost in the gross fluxes.

The cure is to replace one balance by that of the pool, from which interconversion cancels before any number is computed:

$$R_{\rm pool}=\ln2-\ln(e^{u_A}+e^{u_B}).$$

Its derivatives at the solution are $-\tfrac12$ and $-\tfrac12$. With $R_A$ as the other equation, the determinant is $\tfrac12(1+s)$, between $\tfrac12$ and 1, so the near-singularity is gone. Fast adsorption that makes a single adsorbate species does not by itself cause this trouble, since the gas fixes that species' ratio $\theta_j/\theta_*$ directly. Fast dissociative adsorption AB + 2\* ⇌ A\* + B\* fixes only the product of two such ratios, and it does cause trouble if both species otherwise exchange slowly. The difference of their balances, from which the fast step cancels, then replaces one of them.

## A worked model

The model reaction 2A + B2 ⇌ 2AB runs at 500 K, where $k_BT=0.04309$ eV. The pressures of A, B2 and AB are 0.10, 0.20 and 0.05 bar, and $\Delta G_{\rm gas}=-1.00$ eV. All parameters are chosen round values. Energies are in eV.

| Step | $\Delta G^0$ | $s$ | $\Delta G$ | $E^+$ |
|---|---:|---:|---:|---:|
| 1. A + \* ⇌ A\* | −0.45 | 0.05 | −0.457 | 0.40 |
| 2. B2 + \* ⇌ B2\* | −0.25 | 0.05 | −0.231 | 0.50 |
| 3. B2\* + \* ⇌ 2B\* | −0.95 | 0.10 | −0.924 | 0.60 |
| 4. A\* + B\* ⇌ AB\* + \* | 0.55 | 0.10 | 0.474 | 0.95 |
| 5. AB\* ⇌ AB + \* | 0.05 | 0.05 | 0.060 | 0.50 |
| 6. A + B\* ⇌ AB\* | −0.05 | 0.10 | 0.017 | 1.20 |
| 7. B2 + 2\* ⇌ 2B\* | −1.10 | 0.10 | −1.155 | 0.90 |
| 8. A\* + B2\* ⇌ AB\* + B\* | −0.50 | 0.10 | −0.450 | 0.95 |

The surface matrix has rank 4, so $8-4=4$ conditions are needed. Three are closed cycles: steps 1 + 4 − 6, 2 + 3 − 7 and 3 + 4 − 8. The fourth is the overall route, 2(1) + 2 + 3 + 2(4) + 2(5). The first cycle has the raw misfit $-0.45+0.55+0.05=0.15$ eV. Its expected size is $(0.05^2+0.10^2+0.10^2)^{1/2}=0.15$ eV, so the data are inconsistent but plausible. The other misfits, −0.10, 0.10 and 0.10 eV, are also within their expected sizes. After repair the first cycle gives $-0.457+0.474-0.017=0$, and all reverse barriers are positive.

The rate constants, before pressures are included, span 16.7 decades. From equal coverages, the largest $|R_k|$ falls from 11 to $2\times10^{-15}$ in five steps. Only the first is shortened, to the fraction 0.80, by the cap. An ordinary Newton step in the coverages themselves, from the same start, produces a coverage of −230.

The surface is 96% A\*, with 2.8% B\*, 1.0% B2\*, 0.024% vacant sites and 0.005% AB\*. Step 4 has $r^+=75.0$ s⁻¹ and $A=0.156$ eV, so De Donder's relation gives

$$r_4=75.0\,(1-e^{-0.156/0.0431})=73.0\ \text{s}^{-1}.$$

Step 8 adds 27.1 s⁻¹ and step 6 adds 0.02 s⁻¹, for an AB turnover of 100 s⁻¹ per site. This equals the net rate of desorption step 5, a useful check because that net rate is a small difference of rates near 4700 s⁻¹. The overall affinity is

$$A_{\rm ov}=1.00+k_BT\ln\frac{0.10^2\times0.20}{0.05^2}=0.990\ \text{eV}.$$

With $J=50.1$ s⁻¹, half the AB turnover, the dissipation is $50.1\times0.990=49.6$ eV s⁻¹ per site, equal to the sum over steps.

The raw energies with the same forward barriers give 180 s⁻¹, 1.8 times as much. The defect is unmistakable at gas equilibrium, reached by lowering the pressure of A to $1.02\times10^{-6}$ bar. The repaired model then has no affinity above rounding error, while the raw model consumes AB at $3.5\times10^{-4}$ s⁻¹ per site with no driving force.

All 40 random starts reached the same working state, and so did time integration from an empty surface. This is evidence for a single stable state at these pressures, not a proof. The 40 starts, all with $|u_j|\le15$, also converged without damping, so for them damping was a safeguard that was not needed. This does not show that more distant starts can do without it. The condition number at the solution is 3.0, so no pool balance is required. The accompanying program tests the repair, the Jacobian, De Donder's relation and the steady state by independent calculations.

## Choosing the settings

- Derive reverse constants from reaction free energies, and those from one set of species energies. If data must be mixed, repair them with stated uncertainties and include the overall gas condition.
- Solve for $u_j$ with logarithmic balances. Keep damping and a cap of a few units switched on, since near the solution they do not slow the iteration.
- Read a tolerance on $R_k$ as an imbalance relative to gross flux. When gross flux exceeds net flux by a factor $F$, the error relative to the net rate can be $F$ times larger.
- Inspect the condition number of $J$. If it is large, look for fast steps that dominate several balances, and replace as many of these balances as needed by combinations from which the fast steps cancel. For a pool of interconverting adsorbates, the summed balance is such a combination.
- Expect errors in the barriers and in the adsorbate free energies to limit the accuracy of the turnover. At 500 K, 0.1 eV changes a rate constant by $e^{0.1/0.0431}\approx10$, far more than any solver error here.

With lateral interactions the $g_k$ depend on coverage. They must then derive from one surface free energy, the ratio $r_i^+/r_i^-=e^{A_i/k_BT}$ must hold at every coverage, and $J$ gains the derivatives of the rate constants.

## What the check program prints

The listing is left out here. The program's output:

```
T = 500 K, kT = 0.043087 eV
p(A), p(B2), p(AB) = [0.1  0.2  0.05] bar
gas dG for 2A+B2=2AB: -1.00 eV
surface rank 4, independent routes 4
raw misfits, 3 cycles + overall: [ 0.15 -0.1   0.1   0.1 ] eV
step: raw dG, spread, repaired dG, E+, E- (eV)
1 A + * = A*: -0.45 0.05 -0.4566 0.40 0.8566
2 B2 + * = B2*: -0.25 0.05 -0.2311 0.50 0.7311
3 B2* + * = B* + B*: -0.95 0.10 -0.9241 0.60 1.5241
4 A* + B* = AB* + *: 0.55 0.10 0.4739 0.95 0.4761
5 AB* = AB + *: 0.05 0.05 0.0603 0.50 0.4397
6 A + B* = AB*: -0.05 0.10 0.0173 1.20 1.1827
7 B2 + * + * = B* + B*: -1.10 0.10 -1.1552 0.90 2.0552
8 A* + B2* = AB* + B*: -0.50 0.10 -0.4502 0.95 1.4002
g(A*,B2*,B*,AB*) = [-0.4566 -0.2311 -0.5776 -0.5603] eV
span of rate constants: 16.68 decades
Newton from equal coverages: max|R| (step fraction)
  1.11e+01 (1.000)  4.04e+00 (0.799)  3.10e-01 (1.000)  4.24e-04 (1.000)
  3.55e-09 (1.000)  1.78e-15 (1.000)
Newton steps: 5
coverage *: 2.413694e-04
coverage A*: 9.613425e-01
coverage B2*: 1.018799e-02
coverage B*: 2.817821e-02
coverage AB*: 4.992257e-05
step: forward rate, net rate (1/s), affinity (eV)
1: 2.33699e+04 1.00110e+02 1.8497e-04
2: 4.58914e+03 5.00662e+01 4.7265e-04
3: 2.29527e+01 2.29527e+01 6.7518e-01
4: 7.49912e+01 7.29962e+01 1.5626e-01
5: 4.74587e+03 1.00133e+02 9.1881e-04
6: 2.35637e-02 2.29395e-02 1.5645e-01
7: 1.02942e-04 1.02942e-04 6.7565e-01
8: 2.71135e+01 2.71135e+01 8.3144e-01
AB turnover: 1.00133e+02 1/s per site
AB turnover with raw dG: 1.79662e+02 1/s per site
overall affinity: 0.99039 eV
dissipation: 4.95849e+01 eV/s per site
largest relative gap to time integration: 1.4e-10
random starts converged, damped: 40 of 40
random starts converged, undamped: 40 of 40
lowest coverage after linear Newton step: -2.299e+02
condition number at solution: 3.036e+00
fast-pool test: f = 1e+06, cond = 2.000001e+06
equilibrium p(A): 1.02018e-06 bar
equilibrium coverages: 3.370e-06 1.375e-07 1.438e-04 9.999e-01 6.822e-07
largest affinity there, repaired: 2.2e-16 eV
false AB turnover there, raw: -3.46689e-04 1/s
every check passed
```
